# Implicit and explicit temperature shifts of phonons at constant pressure: test program

```python
"""Result under test: for a phonon frequency f(V,T) of a cubic crystal,
    (df/dT)_P = -gamma*alpha*f + (df/dT)_V     (implicit + explicit part)
alpha: volume expansion coefficient; gamma = -(dln f/dln V)_T = B*(dln f/dP)_T.
To lowest order in a weak coupling (c^2 and d), the explicit part is
kappa*(dn/dT)_V for an optical mode coupled to bath modes by
    h*(c*X*x^2 + d*X^2*x^2),  X = A + A^dagger,  x = a + a^dagger,
    kappa = 4*d - 16*f_bath*c^2/(4*f_bath^2 - f_opt^2).
Model crystals: Einstein groups (2 transverse acoustic TA, 1 longitudinal
acoustic LA, 3 optical) per cell; v = V/V0 is the reduced volume.
"""
import numpy as np
from scipy.constants import h, k, c as light_speed
from scipy.optimize import brentq

DEGENERACY = np.array([2.0, 1.0, 3.0])      # TA, LA, optical
TEMPERATURE = 300.0


def kappa(f_opt, f_bath, cubic, quartic):
    return 4*quartic - 16*f_bath*cubic**2/(4*f_bath**2 - f_opt**2)


# Perturbation formula against diagonalization: one optical and two bath modes.
# The cubic coupling relative to f_opt is 20 times weaker here than in the model
# crystals below, where the formula is only a rough estimate of the shift.
def ladder_sum(size):
    a = np.diag(np.sqrt(np.arange(1.0, size)), 1)
    return a + a.T


def exact_shifts(bath_freqs, cubic, quartic, occupations):
    n_opt, n_bath = 6, 9
    # build squares in a larger basis so that truncation does not spoil them
    X = ladder_sum(n_opt)
    X2 = (ladder_sum(n_opt + 2) @ ladder_sum(n_opt + 2))[:n_opt, :n_opt]
    x2 = (ladder_sum(n_bath + 2) @ ladder_sum(n_bath + 2))[:n_bath, :n_bath]
    one_o, one_b = np.eye(n_opt), np.eye(n_bath)
    num_o, num_b = np.diag(np.arange(n_opt)), np.diag(np.arange(n_bath))

    def product(p, q, r):
        return np.kron(p, np.kron(q, r))

    H = product(num_o, one_b, one_b).astype(float)
    H += bath_freqs[0]*product(one_o, num_b, one_b)
    H += bath_freqs[1]*product(one_o, one_b, num_b)
    for pair in ((x2, one_b), (one_b, x2)):
        H += cubic*product(X, *pair) + quartic*product(X2, *pair)
    energy, states = np.linalg.eigh(H)

    def level(N, n1, n2):
        index = (N*n_bath + n1)*n_bath + n2
        return energy[np.argmax(np.abs(states[index]))]

    return [level(1, *n) - level(0, *n) - 1.0 for n in occupations]


bath = (0.6, 0.7)
weak_cubic, weak_quartic = 0.002, 2.5e-6
occupations = [(0, 0), (1, 0), (0, 1), (1, 1)]
exact = exact_shifts(bath, weak_cubic, weak_quartic, occupations)
perturbative = [sum(kappa(1.0, fb, weak_cubic, weak_quartic)*(n + 0.5)
                    for fb, n in zip(bath, occ)) for occ in occupations]
shift_error = max(abs(e/p - 1) for e, p in zip(exact, perturbative))
# remaining difference: next order, terms in c^4, c^2*d and d^2
assert shift_error < 5e-3


# Model crystal
def make_crystal(freq_THz, gammas, bulk_GPa, cell_A3, cubic_rel, quartic_rel):
    freq = np.array(freq_THz)*1e12
    return dict(freq=freq, gamma=np.array(gammas), bulk=bulk_GPa*1e9,
                cell=cell_A3*1e-30, cubic=cubic_rel*freq[2],
                quartic=quartic_rel*freq[2])


def bare_freqs(cr, v):
    return cr["freq"]*v**(-cr["gamma"])


def observed_freq(cr, v, T):
    f = bare_freqs(cr, v)
    bath_number = 0.5/np.tanh(h*f[1]/(2*k*T))          # n + 1/2
    return f[2] + kappa(f[2], f[1], cr["cubic"], cr["quartic"])*bath_number


def free_energy(cr, v, T):
    f = bare_freqs(cr, v)
    half_x = h*f/(2*k*T)
    number = 0.5/np.tanh(half_x)
    static = 0.5*cr["bulk"]*cr["cell"]*(v - 1)**2
    harmonic = k*T*np.sum(DEGENERACY*np.log(2*np.sinh(half_x)))
    coupling = kappa(f[2], f[1], cr["cubic"], cr["quartic"])
    return static + harmonic + 3*h*coupling*number[2]*number[1]


def pressure(cr, v, T):
    step = 1e-20                                        # complex-step derivative
    return -np.imag(free_energy(cr, v + 1j*step, T))/(step*cr["cell"])


def equilibrium(cr, P, T):
    return brentq(lambda v: (pressure(cr, v, T) - P)/1e9, 0.95, 1.15,
                  xtol=1e-15, rtol=1e-15)


def analyse(cr, T=TEMPERATURE):
    """Separate the parts from simulated heating and compression runs only."""
    dT, dP = 0.1, 1e7
    v = equilibrium(cr, 0.0, T)
    f = observed_freq(cr, v, T)
    v_hot, v_cold = equilibrium(cr, 0.0, T + dT), equilibrium(cr, 0.0, T - dT)
    v_up, v_down = equilibrium(cr, dP, T), equilibrium(cr, -dP, T)
    total = (observed_freq(cr, v_hot, T + dT)
             - observed_freq(cr, v_cold, T - dT))/(2*dT)
    alpha = (v_hot - v_cold)/(2*dT*v)
    bulk = -v*2*dP/(v_up - v_down)
    df_dP = (observed_freq(cr, v_up, T) - observed_freq(cr, v_down, T))/(2*dP)
    gamma = bulk*df_dP/f
    implicit = -gamma*alpha*f
    explicit = total - implicit
    return dict(v=v, f=f, total=total, alpha=alpha, bulk=bulk, df_dP=df_dP,
                gamma=gamma, implicit=implicit, explicit=explicit,
                ratio=implicit/explicit if explicit else np.inf)


def explicit_from_theory(cr, v, T):
    f = bare_freqs(cr, v)
    x = h*f[1]/(k*T)
    dn_dT = x/(4*T*np.sinh(x/2)**2)
    coupling = kappa(f[2], f[1], cr["cubic"], cr["quartic"])
    return coupling, dn_dT, coupling*dn_dT


covalent = make_crystal([4, 10, 15], [-0.5, 1.0, 1.0], 100, 40, 0.04, 0.001)
ionic = make_crystal([2, 4, 6], [1.0, 1.5, 2.5], 25, 45, 0.04, 0.001)
crystals = {"covalent-like": covalent, "ionic-like": ionic}
results = {}

for name, cr in crystals.items():
    r = analyse(cr)
    results[name] = r
    theory = explicit_from_theory(cr, r["v"], TEMPERATURE)[2]
    assert abs(r["explicit"]/theory - 1) < 1e-4
    # the linear expansion coefficient in place of the volume one must fail
    assert abs((r["total"] - r["implicit"]/3)/theory - 1) > 0.05
    # gamma from compression against the direct volume derivative
    slope = np.imag(observed_freq(cr, r["v"]*(1 + 1e-20j), TEMPERATURE))/1e-20
    assert abs(r["gamma"]/(-slope/r["f"]) - 1) < 1e-5
    # quasi-harmonic limit: no explicit part, and the Grueneisen relation
    harmonic = dict(cr, cubic=0.0, quartic=0.0)
    q = analyse(harmonic)
    assert abs(q["explicit"]) < 1e-5*abs(q["total"])
    x = h*bare_freqs(harmonic, q["v"])/(k*TEMPERATURE)
    heat = DEGENERACY*k*(x/2)**2/np.sinh(x/2)**2
    left = q["alpha"]*q["bulk"]*q["v"]*cr["cell"]
    assert abs(left/np.sum(cr["gamma"]*heat) - 1) < 1e-5

R_cov = results["covalent-like"]["ratio"]
R_ion = results["ionic-like"]["ratio"]
assert 0 < R_cov < 0.5 and R_ion > 2

# What influences the ratio: change one group of properties at a time
# (the input frequencies also differ between the crystals but are not varied here)
gamma_swap = analyse(dict(covalent, gamma=ionic["gamma"]))
soft_swap = analyse(dict(covalent, bulk=ionic["bulk"], cell=ionic["cell"]))
flipped = analyse(dict(covalent, gamma=np.array([0.5, 1.0, 1.0])))
strong_quartic = analyse(dict(ionic, quartic=0.008*ionic["freq"][2]))
assert gamma_swap["ratio"] > R_cov and soft_swap["ratio"] > R_cov
assert flipped["alpha"] > results["covalent-like"]["alpha"]
assert strong_quartic["explicit"] > 0 and strong_quartic["ratio"] < 0

to_wavenumber = 1/(100*light_speed)
print(f"temperature: {TEMPERATURE:.0f} K, pressure: 0 GPa")
print(f"largest relative error of perturbative shift at weak coupling: {shift_error:.1e}")
for name, cr in crystals.items():
    r = results[name]
    coupling, dn_dT, theory = explicit_from_theory(cr, r["v"], TEMPERATURE)
    print(f"--- {name} crystal ---")
    print("input f (TA, LA, optical):", cr["freq"]/1e12, "THz")
    print("input gamma (TA, LA, optical):", cr["gamma"])
    print(f"input static bulk modulus: {cr['bulk']/1e9:.0f} GPa, "
          f"cell volume V0: {cr['cell']*1e30:.0f} A^3")
    print(f"input c/f_opt: {cr['cubic']/cr['freq'][2]:.3f}, "
          f"d/f_opt: {cr['quartic']/cr['freq'][2]:.4f}")
    print(f"equilibrium V/V0: {r['v']:.5f}")
    print(f"observed optical f: {r['f']/1e12:.4f} THz")
    print(f"volume expansion alpha: {r['alpha']*1e6:.3f} 1e-6/K")
    print(f"isothermal bulk modulus B: {r['bulk']/1e9:.3f} GPa")
    print(f"(df/dP)_T: {r['df_dP']:.5f} THz/TPa".replace("THz/TPa", "Hz/Pa"))
    print(f"measured gamma: {r['gamma']:.4f}")
    print(f"total (df/dT)_P: {r['total']/1e9:.4f} GHz/K")
    print(f"implicit part: {r['implicit']/1e9:.4f} GHz/K")
    print(f"explicit part: {r['explicit']/1e9:.4f} GHz/K")
    print(f"kappa at equilibrium: {coupling/1e9:.2f} GHz")
    print(f"(dn/dT)_V of bath: {dn_dT*1e3:.4f} 1e-3/K")
    print(f"explicit part from kappa*dn/dT: {theory/1e9:.4f} GHz/K")
    print(f"ratio R = implicit/explicit: {r['ratio']:.3f}")
    print(f"implicit/total: {r['implicit']/r['total']:.3f}")
    parts = [r[p]*to_wavenumber for p in ("total", "implicit", "explicit")]
    print("total, implicit, explicit: "
          + ", ".join(f"{p:.5f}" for p in parts) + " cm^-1/K")
    changed = (r["total"] - 1.05*r["implicit"])/r["explicit"] - 1
    print(f"change of explicit part if alpha is 5% larger: {100*changed:.1f} %")
    wrong = r["total"] - r["implicit"]/3
    print(f"explicit part if linear alpha is misused: {wrong/1e9:.4f} GHz/K")
print("--- variations ---")
print(f"covalent-like with ionic-like gammas: R = {gamma_swap['ratio']:.3f}")
print(f"covalent-like with ionic-like B and V0: R = {soft_swap['ratio']:.3f}")
print(f"covalent-like with TA gamma +0.5: alpha = "
      f"{flipped['alpha']*1e6:.3f} 1e-6/K, R = {flipped['ratio']:.3f}")
print(f"ionic-like with d/f_opt = 0.008: total {strong_quartic['total']/1e9:.4f}, "
      f"implicit {strong_quartic['implicit']/1e9:.4f} GHz/K")
print(f"  explicit {strong_quartic['explicit']/1e9:.4f} GHz/K, "
      f"R = {strong_quartic['ratio']:.3f}")
print("checks complete")
```

Output:

```
temperature: 300 K, pressure: 0 GPa
largest relative error of perturbative shift at weak coupling: 6.8e-04
--- covalent-like crystal ---
input f (TA, LA, optical): [ 4. 10. 15.] THz
input gamma (TA, LA, optical): [-0.5  1.   1. ]
input static bulk modulus: 100 GPa, cell volume V0: 40 A^3
input c/f_opt: 0.040, d/f_opt: 0.0010
equilibrium V/V0: 1.00475
observed optical f: 14.7245 THz
volume expansion alpha: 6.692 1e-6/K
isothermal bulk modulus B: 101.204 GPa
(df/dP)_T: 151.34925 Hz/Pa
measured gamma: 1.0402
total (df/dT)_P: -0.5633 GHz/K
implicit part: -0.1025 GHz/K
explicit part: -0.4608 GHz/K
kappa at equilibrium: -270.71 GHz
(dn/dT)_V of bath: 1.7022 1e-3/K
explicit part from kappa*dn/dT: -0.4608 GHz/K
ratio R = implicit/explicit: 0.222
implicit/total: 0.182
total, implicit, explicit: -0.01879, -0.00342, -0.01537 cm^-1/K
change of explicit part if alpha is 5% larger: -1.1 %
explicit part if linear alpha is misused: -0.5291 GHz/K
--- ionic-like crystal ---
input f (TA, LA, optical): [2. 4. 6.] THz
input gamma (TA, LA, optical): [1.  1.5 2.5]
input static bulk modulus: 25 GPa, cell volume V0: 45 A^3
input c/f_opt: 0.040, d/f_opt: 0.0010
equilibrium V/V0: 1.04176
observed optical f: 5.2401 THz
volume expansion alpha: 120.498 1e-6/K
isothermal bulk modulus B: 27.118 GPa
(df/dP)_T: 503.32949 Hz/Pa
measured gamma: 2.6048
total (df/dT)_P: -2.1991 GHz/K
implicit part: -1.6447 GHz/K
explicit part: -0.5544 GHz/K
kappa at equilibrium: -103.15 GHz
(dn/dT)_V of bath: 5.3747 1e-3/K
explicit part from kappa*dn/dT: -0.5544 GHz/K
ratio R = implicit/explicit: 2.967
implicit/total: 0.748
total, implicit, explicit: -0.07335, -0.05486, -0.01849 cm^-1/K
change of explicit part if alpha is 5% larger: -14.8 %
explicit part if linear alpha is misused: -1.6508 GHz/K
--- variations ---
covalent-like with ionic-like gammas: R = 2.109
covalent-like with ionic-like B and V0: R = 0.740
covalent-like with TA gamma +0.5: alpha = 13.191 1e-6/K, R = 0.435
ionic-like with d/f_opt = 0.008: total -1.0743, implicit -1.4209 GHz/K
  explicit 0.3466 GHz/K, R = -4.100
checks complete
```
